# Breakdown-voltage scatter of grain boundaries in series: verification in Python

```python
# Result under test: a series chain of N independent grain boundaries, each with
# mean breakdown voltage m and relative scatter s (standard deviation / mean),
# has relative breakdown-voltage scatter s/sqrt(N).
# Breakdown voltage = voltage at a fixed reference current.
# Also tested: inactive boundaries (fraction p), fluctuating grain count
# (relative intercept spread c_g), a common process factor (spread b), and
# M parallel columns with current proportional to voltage**alpha.
import numpy as np
from scipy.optimize import fsolve
from scipy.stats import gamma

rng = np.random.default_rng(12345)

# Round parameters, rough regime of commercial metal-oxide varistor ceramics
v_boundary = 3.0          # V
s = 0.15
grain_um = 10.0
thickness_um = 1000.0
p_inactive = 0.10
c_g = 0.40
b = 0.02
alpha = 40.0
disc_diameter_um = 10000.0
temp_coefficient = -0.05  # percent per K, rough
t_cold, t_hot = 298.0, 358.0
grain_resistivity = 1.0   # ohm cm, rough
j_ref, j_surge = 1e-3, 1e3  # A/cm2
N = round(thickness_um / grain_um)


def relative_scatter(sample):
    return np.std(sample) / np.mean(sample)


# Series circuit: solve the voltage division for unequal boundaries and exponents.
v_i = np.array([2.2, 2.7, 3.0, 3.3, 3.9, 2.9])
a_i = np.array([25.0, 50.0, 40.0, 30.0, 45.0, 35.0])
applied = v_i.sum()


def circuit(log_v):
    log_current = a_i * (log_v - np.log(v_i))
    return np.append(np.diff(log_current), np.exp(log_v).sum() - applied)


solution, _, status, message = fsolve(
    circuit, np.full(6, np.log(applied / 6)), full_output=True)
assert status == 1, message
current_ratio = np.exp(a_i * (solution - np.log(v_i)))
assert np.allclose(current_ratio, 1.0, atol=1e-5)

# Exact distribution of a sum, by repeated convolution on a voltage grid.
dv = 0.05
grid = dv * np.arange(121)
smooth = gamma.pdf(grid, 1 / s**2, scale=v_boundary * s**2)
smooth /= smooth.sum()
two_peaks = np.zeros(121)
two_peaks[40], two_peaks[68] = 0.3, 0.7
with_inactive = (1 - p_inactive) * smooth
with_inactive[0] += p_inactive


def chain_moments(single, count):
    total = np.array([1.0])
    for _ in range(count):
        total = np.convolve(total, single)
    volts = dv * np.arange(total.size)
    mean = total @ volts
    sigma = np.sqrt(total @ (volts - mean)**2)
    return mean, sigma, volts, total


table = []
for count in (1, 4, 10, 25, 100, 400):
    mean, sigma, _, _ = chain_moments(smooth, count)
    assert abs(sigma / mean / (s / np.sqrt(count)) - 1) < 1e-4
    table.append((count, mean, sigma, 100 * sigma / mean))
    m2, sd2, _, _ = chain_moments(two_peaks, count)
    m1, sd1, _, _ = chain_moments(two_peaks, 1)
    assert abs(sd2 / m2 / (sd1 / m1 / np.sqrt(count)) - 1) < 1e-6
mean_chain, sigma_chain, volts, prob = chain_moments(smooth, N)
coverage = prob[np.abs(volts - mean_chain) <= 2 * sigma_chain].sum()
assert 0.94 < coverage < 0.965

# Inactive boundaries at fixed count.
s_eff = np.sqrt((s**2 + p_inactive) / (1 - p_inactive))
mean_in, sigma_in, _, _ = chain_moments(with_inactive, N)
assert abs(sigma_in / mean_in / (s_eff / np.sqrt(N)) - 1) < 1e-4

# Random grains cut by two electrode planes; 20 mean grains precede the first
# plane so that its position inside a grain is random.
counts, columns = [], []
start = 20 * grain_um
for _ in range(8):
    shape = (5000, N + 70)
    position = np.cumsum(rng.gamma(1 / c_g**2, grain_um * c_g**2, shape), axis=1)
    assert position[:, -1].min() > start + thickness_um
    inside = (position > start) & (position <= start + thickness_um)
    drop = rng.gamma(1 / s**2, v_boundary * s**2, shape)
    drop *= rng.random(shape) > p_inactive
    counts.append(inside.sum(axis=1))
    columns.append((drop * inside).sum(axis=1))
counts, columns = np.concatenate(counts), np.concatenate(columns)
count_scatter = c_g / np.sqrt(N)
all_scatter = np.sqrt((s_eff**2 + c_g**2) / N)
assert abs(counts.mean() / N - 1) < 0.002
assert abs(relative_scatter(counts) / count_scatter - 1) < 0.02
assert abs(relative_scatter(columns) / all_scatter - 1) < 0.02

# Common process factor: does not average out.
n_sample = 400000
chains = rng.gamma(N / s**2, v_boundary * s**2, n_sample)
common = rng.normal(1.0, b, n_sample)
common_scatter = np.sqrt((1 + b**2) * (1 + s**2 / N) - 1)
assert abs(relative_scatter(chains * common) / common_scatter - 1) < 0.01

# Parallel columns: sampled discs against the large-M lognormal estimate.
c_chain = s / np.sqrt(N)
m_test = 400
discs = []
for _ in range(4):
    col = rng.gamma(N / s**2, s**2 / N, (1000, m_test))
    discs.append(np.mean(col**(-alpha), axis=1)**(-1 / alpha))
discs = np.concatenate(discs)
lowering = 1 - np.exp(-(alpha + 1) * c_chain**2 / 2)
single_column_factor = np.sqrt(np.expm1((alpha * c_chain)**2)) / alpha
assert abs((1 - discs.mean()) / lowering - 1) < 0.03
assert abs(relative_scatter(discs) / (single_column_factor / np.sqrt(m_test)) - 1) < 0.06
M = np.pi / 4 * (disc_diameter_um / grain_um)**2
disc_scatter = single_column_factor / np.sqrt(M)


def sampled_lowering(sample):
    x = sample / columns.mean()
    return 1 - np.mean(x**(-alpha))**(-1 / alpha)


wide_lowering = sampled_lowering(columns)
half = columns.size // 2
assert abs(sampled_lowering(columns[:half]) - sampled_lowering(columns[half:])) < 0.015

thickness_cm = thickness_um * 1e-4
print(f"mean voltage per boundary: {v_boundary:.1f} V")
print(f"single-boundary relative scatter s: {100*s:.1f} %")
print(f"single-boundary scatter: {s*v_boundary:.2f} V")
print(f"mean grain intercept: {grain_um:.0f} um")
print(f"thickness: {thickness_um/1000:.1f} mm")
print(f"boundaries in series N: {N}")
print(f"mean chain breakdown voltage: {mean_chain:.1f} V")
print(f"mean breakdown field: {mean_chain/thickness_cm/1000:.2f} kV/cm")
print(f"chain scatter, by convolution: {sigma_chain:.2f} V")
print(f"chain relative scatter, by convolution: {100*sigma_chain/mean_chain:.3f} %")
print(f"chain relative scatter, s/sqrt(N): {100*c_chain:.3f} %")
print(f"chains within two standard deviations: {100*coverage:.0f} %")
for count, mean, sigma, percent in table:
    print(f"N = {count}: mean {mean:.1f} V, scatter {sigma:.2f} V, relative {percent:.2f} %")
print(f"inactive fraction p: {100*p_inactive:.0f} %")
print(f"effective single-boundary scatter with inactive ones: {100*s_eff:.1f} %")
print(f"chain scatter with inactive ones, fixed N: {100*s_eff/np.sqrt(N):.2f} %")
print(f"relative spread of grain intercepts c_g: {100*c_g:.0f} %")
print(f"scatter from grain count alone, formula: {100*count_scatter:.2f} %")
print(f"scatter of grain count, sampled: {100*relative_scatter(counts):.2f} %")
print(f"all random sources in one chain, formula: {100*all_scatter:.2f} %")
print(f"all random sources in one chain, sampled: {100*relative_scatter(columns):.2f} %")
print(f"mean voltage with inactive ones, sampled: {columns.mean():.1f} V")
print(f"common process spread b: {100*b:.1f} %")
print(f"chain scatter with s and b only: {100*common_scatter:.2f} %")
print(f"N where random and common parts are equal: {(s/b)**2:.0f}")
print(f"exponent alpha: {alpha:.0f}")
print(f"disc diameter: {disc_diameter_um/1000:.0f} mm")
print(f"parallel columns M in disc: {M:.2e}")
print(f"disc random scatter, s only: {100*disc_scatter:.4f} %")
print(f"disc voltage lowering, s only: {100*lowering:.2f} %")
print(f"disc voltage lowering, all random sources, sampled: {100*wide_lowering:.0f} %")
print(f"temperature coefficient (rough): {temp_coefficient:.2f} %/K")
print(f"temperature range: {t_cold:.0f} to {t_hot:.0f} K")
print(f"voltage shift over this range: {temp_coefficient*(t_hot-t_cold):.1f} %")
print(f"grain resistivity (rough): {grain_resistivity:.1f} ohm cm")
for label, j in (("reference", j_ref), ("surge", j_surge)):
    print(f"grain-interior voltage at {label} {j:.0e} A/cm2: "
          f"{grain_resistivity*j*thickness_cm:.1e} V")
print("tests ok")
```

Output:

```
mean voltage per boundary: 3.0 V
single-boundary relative scatter s: 15.0 %
single-boundary scatter: 0.45 V
mean grain intercept: 10 um
thickness: 1.0 mm
boundaries in series N: 100
mean chain breakdown voltage: 300.0 V
mean breakdown field: 3.00 kV/cm
chain scatter, by convolution: 4.50 V
chain relative scatter, by convolution: 1.500 %
chain relative scatter, s/sqrt(N): 1.500 %
chains within two standard deviations: 95 %
N = 1: mean 3.0 V, scatter 0.45 V, relative 15.00 %
N = 4: mean 12.0 V, scatter 0.90 V, relative 7.50 %
N = 10: mean 30.0 V, scatter 1.42 V, relative 4.74 %
N = 25: mean 75.0 V, scatter 2.25 V, relative 3.00 %
N = 100: mean 300.0 V, scatter 4.50 V, relative 1.50 %
N = 400: mean 1200.0 V, scatter 9.00 V, relative 0.75 %
inactive fraction p: 10 %
effective single-boundary scatter with inactive ones: 36.9 %
chain scatter with inactive ones, fixed N: 3.69 %
relative spread of grain intercepts c_g: 40 %
scatter from grain count alone, formula: 4.00 %
scatter of grain count, sampled: 4.01 %
all random sources in one chain, formula: 5.44 %
all random sources in one chain, sampled: 5.45 %
mean voltage with inactive ones, sampled: 270.0 V
common process spread b: 2.0 %
chain scatter with s and b only: 2.50 %
N where random and common parts are equal: 56
exponent alpha: 40
disc diameter: 10 mm
parallel columns M in disc: 7.85e+05
disc random scatter, s only: 0.0019 %
disc voltage lowering, s only: 0.46 %
disc voltage lowering, all random sources, sampled: 7 %
temperature coefficient (rough): -0.05 %/K
temperature range: 298 to 358 K
voltage shift over this range: -3.0 %
grain resistivity (rough): 1.0 ohm cm
grain-interior voltage at reference 1e-03 A/cm2: 1.0e-04 V
grain-interior voltage at surge 1e+03 A/cm2: 1.0e+02 V
tests ok
```
